Born's method of long waves: elastic constants with square and round brackets

The elastic constants of an unstressed crystal with short-range forces follow from the dynamical matrix expanded to second order in the wavevector q:

C_αγ,βλ = [αβ,γλ] + [βγ,αλ] − [βλ,αγ] + (αγ,βλ).

The square brackets contain second moments of the force constants. The round bracket describes the relaxation of the sublattices against each other. Both are defined and derived below, then evaluated for a diamond lattice with first- and second-neighbour constants.

1. Notation and premises

Greek letters α, β, γ, λ, μ, ν are Cartesian indices, and a repeated one is summed in general formulas. Letters κ, κ' label the atoms of the primitive cell, l labels cells, Ω is the cell volume, m_κ a mass and ρ = Σ_κ m_κ / Ω the density.

Φ_αβ(κ;lκ') is the second derivative of the potential energy with respect to the displacements of atom κ in cell 0 and atom κ' in cell l. The vector from the first atom to the second is x(κ;lκ'). The force on atom κ in cell 0 is therefore

F_α(κ) = −Σ_lκ' Φ_αβ(κ;lκ') u_β(lκ').

The premises are:

P1. The crystal is harmonic and periodic, and Φ has finite range.
P2. Exchanging the two atoms exchanges the indices: Φ_αβ(κ;lκ') = Φ_βα(κ';−lκ). The vector x changes sign under this exchange.
P3. A uniform translation and a small uniform rotation produce no force on any atom.
P4. The zone-centre matrix has zero eigenvalues for uniform translations only. Its other eigenvalues are positive.
P5. The crystal is unstressed, and its long acoustic waves obey linear elasticity with C_αγ,βλ = C_γα,βλ = C_αγ,λβ = C_βλ,αγ.

2. Moments of the force constants

Take waves u_α(lκ) = U_α(κ) exp(i q·x(lκ) − iωt), with the phase taken at the actual position of each atom. The equation of motion becomes

m_κ ω² U_α(κ) = Σ_κ' C_αβ(κκ';q) U_β(κ'),
C_αβ(κκ';q) = Σ_l Φ_αβ(κ;lκ') exp(i q·x(κ;lκ')).

Expanding the exponential gives

C_αβ(κκ';q) = C⁰_αβ(κκ') + i q_γ C¹_αβγ(κκ') − ½ q_γ q_λ C²_αβγλ(κκ') + …,

where C⁰, C¹ and C² are the sums over l of Φ_αβ, Φ_αβ x_γ and Φ_αβ x_γ x_λ. Define also the first moment seen by one atom,

T_αβγ(κ) = Σ_κ' C¹_αβγ(κκ').

Three properties of these moments are needed.

(a) Translation: Σ_κ' C⁰_αβ(κκ') = 0. This is P3 for u_β constant. By P2, C⁰ is a symmetric matrix, so the sum over κ vanishes too.

(b) Rotation: T_αβγ(κ) = T_αγβ(κ). To see this, insert u_β = r_βγ x_γ with r antisymmetric. By (a) the positions may be measured from atom κ, so the force is −T_αβγ(κ) r_βγ. It vanishes for every antisymmetric r, hence T is symmetric in its last two indices.

(c) Total first moment: S_αβγ = Σ_κ T_αβγ(κ) = 0. By P2, S changes sign when α and β are exchanged. By (b), it is unchanged when the last two indices are exchanged. Alternating the two operations,

S_αβγ = −S_βαγ = −S_βγα = S_γβα = S_γαβ = −S_αγβ = −S_αβγ,

so S is zero.

3. Solution order by order

Fix the direction of q. The mass-weighted dynamical matrix is Hermitian and, by P1, analytic in the length of q. By Rellich's theorem its eigenvalues and eigenvectors can be chosen analytic as well. For an acoustic branch write

U = U⁰ + iV + W + …, ω² = w₁ + w₂ + …,

with terms ordered by powers of q.

Order 0. C⁰U⁰ = 0, so by P4 every atom has the same amplitude: U⁰_α(κ) = ū_α.

Order 1. The terms linear in q give

i Σ_κ' C⁰_αβ(κκ') V_β(κ') + i q_λ T_αβλ(κ) ū_β = m_κ w₁ ū_α.

Sum over κ. The first term vanishes by (a) and the second by (c), so w₁ = 0. What remains is C⁰V = −q_λ T_λ ū, where T_λ ū stands for T_αβλ(κ) ū_β.

C⁰ cannot be inverted, because it annihilates translations. Let Γ be its pseudo-inverse: ΓC⁰ = C⁰Γ = 1 − P, where P projects on uniform displacements. By (c) the right-hand side has no uniform part, so

V_μ(κ) = −Σ_κ' Γ_μν(κκ') T_νβλ(κ') q_λ ū_β + (uniform vector).

Order 2. Collect the quadratic terms and sum over κ. The term C⁰W vanishes by (a), leaving

Ωρ w₂ ū_α = −½ q_γ q_λ Σ_κκ' C²_αβγλ(κκ') ū_β − q_γ Σ_κκ' C¹_αμγ(κκ') V_μ(κ').

The uniform part of V drops out by (c). In the last term P2 gives Σ_κ C¹_αμγ(κκ') = −T_μαγ(κ'). Inserting V and dividing by Ω, we get

ρ w₂ ū_α = q_γ q_λ { [αβ,γλ] + (αγ,βλ) } ū_β,   (1)

with the definitions

[αβ,γλ] = −½ (1/Ω) Σ_κ Σ_lκ' Φ_αβ(κ;lκ') x_γ x_λ,   (2)
(αγ,βλ) = −(1/Ω) Σ_κκ' T_μαγ(κ) Γ_μν(κκ') T_νβλ(κ').   (3)

The square bracket is symmetric in α, β (by P2) and in γ, λ. The round bracket is symmetric in α, γ and in β, λ (by (b)), and under exchange of the two pairs, because Γ is symmetric.

4. Matching to elasticity

An elastic plane wave obeys

ρω² ū_α = C_αγ,βλ q_γ q_λ ū_β.   (4)

The matrices acting on ū in (1) and (4) are real and symmetric. By P5 they have the same three eigenvectors and eigenvalues for every q, so they are equal. Equality for every q fixes the part of the coefficients symmetric in γ and λ.

Put S_αγ,βλ = C_αγ,βλ − (αγ,βλ). This difference has all the index symmetries listed in P5. The comparison then reads

[αβ,γλ] = ½ (S_αγ,βλ + S_αλ,βγ).   (5)

For four given indices there are three ways to form pairs. Call

p = S_αγ,βλ, r = S_αλ,βγ, t = S_αβ,γλ.

Equation (5), with its indices renamed, gives

[αβ,γλ] = ½(p + r), [βγ,αλ] = ½(p + t), [βλ,αγ] = ½(r + t).

Adding the first two and subtracting the third isolates p. Hence

C_αγ,βλ = [αβ,γλ] + [βγ,αλ] − [βλ,αγ] + (αγ,βλ).   (6)

Equation (5) also implies [αβ,γλ] = [γλ,αβ], because both sides equal ½(p + r). These are Huang's conditions, which the force constants must meet for P5 to hold.

5. Meaning and sign of the round bracket

Apply a uniform symmetric strain e and let each sublattice shift by s(κ):

u_α(lκ) = e_αγ x_γ(lκ) + s_α(κ).

The force on atom κ is −(T_αβγ(κ) e_βγ + Σ_κ' C⁰_αβ(κκ') s_β(κ')). Integrating the work against these forces from s = 0 gives the energy per cell due to the shifts, written with vectors over α and κ:

ΔE = s·(Te) + ½ s·C⁰s.

By P4 the minimum lies at s = −ΓTe, up to a uniform translation, and there

ΔE/Ω = −½ (1/Ω) (Te)·Γ(Te) = ½ (αγ,βλ) e_αγ e_βλ.

Since Γ has no negative eigenvalue, this energy is never positive. The round bracket is thus negative semidefinite as a quadratic form in the strain: relaxation can lower the elastic energy but cannot raise it.

6. Diamond lattice with two neighbour shells

Let a be the cubic lattice constant, so that Ω = a³/4 with two atoms of equal mass m. The first neighbours of atom 1 lie at (a/4)s, where

s = (1,1,1), (1,−1,−1), (−1,1,−1), (−1,−1,1).

Each s satisfies s_x s_y s_z = 1. Atom 2 has its neighbours at −(a/4)s. In this section repeated indices are not summed. The first-neighbour constants are

Φ_αα = −φ, Φ_αβ = −ψ s_α s_β for α ≠ β.

For the second neighbours we assume a simplified form. At (a/2)(σ,τ,0), with signs σ and τ,

Φ_xx = Φ_yy = −η, Φ_xy = Φ_yx = −ζστ,

and the other entries are zero. The remaining second neighbours follow by permuting the axes. The self-term Φ_αβ(κ;0κ) is fixed by (a).

Square brackets. Both atoms contribute equally, which cancels the ½ in (2).

[xx,xx]: four first neighbours give 4φ(a/4)², and the eight second neighbours with x ≠ 0 give 8η(a/2)².
[xx,yy]: the first neighbours give 4φ(a/4)². Of the second neighbours with y ≠ 0, only the four in the xy plane have Φ_xx ≠ 0, and they give 4η(a/2)².
[xy,xy]: the two shells give 4ψ(a/4)² and 4ζ(a/2)².

Dividing by Ω,

[xx,xx] = (φ + 8η)/a, [xx,yy] = (φ + 4η)/a, [xy,xy] = (ψ + 4ζ)/a.

Axis permutations give the equivalent brackets, and those containing an index an odd number of times vanish by the sign sums. Huang's conditions are therefore met.

Round bracket. The second neighbours come in pairs ±x with equal Φ, so they cancel in T. For the first neighbours Σ s_x s_y s_z = 4, hence

T_xyz(1) = −aψ, T_xyz(2) = +aψ,

with the same value for every permutation of x, y, z and zero otherwise. This satisfies (b) and (c).

For each Cartesian direction the zone-centre matrix in the sublattice index is

C⁰ = 4φ [[1, −1], [−1, 1]].

Its nonzero eigenvalue is 8φ, with eigenvector (1, −1)/√2. The zone-centre optical frequency ω₀ thus obeys mω₀² = 8φ, and Γ is 1/(8φ) times the projector on that eigenvector. The component of (−aψ, aψ) along it has the square 2a²ψ², so

(yz,yz) = −(4/a³) · 2a²ψ²/(8φ) = −ψ²/(φa).

The brackets (xx,xx) and (xx,yy) vanish, because T_μxx = 0.

Elastic constants. In Voigt notation, (6) gives C11 = [xx,xx], C12 = 2[xy,xy] − [xx,yy] and C44 = [yy,zz] + (yz,yz). Therefore

a C11 = φ + 8η,
a C12 = 2ψ + 8ζ − φ − 4η,
a C44 = φ + 4η − ψ²/φ.   (7)

Sublattice shift. Under a shear e_yz = e_zy = g/2, section 5 gives s_x(2) − s_x(1) = −(a/4)(ψ/φ)g. The bond along (1,1,1) then lengthens by (ag/4)(1 − ψ/φ)/√3. For φ = ψ the shift keeps its length unchanged to first order in g.

7. Direct check on a transverse branch

Take q along x, put θ = qa/4, and let the atoms move in the yz plane. Since s_y s_z = s_x, the first-neighbour sums are

C_yy(12) = −4φ cos θ, C_yz(12) = −4iψ sin θ.

The diagonal element is C_yy(11) = 4φ + 4η(1 − cos 2θ), while C_yz(11) = 0 because the signs cancel. For motion with U_y = ±U_z the problem reduces to a 2 × 2 matrix in the sublattice index, with off-diagonal element −4(φ cos θ ± iψ sin θ). Its lower eigenvalue is

mω² = 4φ + 4η(1 − cos 2θ) − 4 √(φ² cos²θ + ψ² sin²θ).

To second order in θ this equals 2θ²(φ + 4η − ψ²/φ). Elasticity requires ρω² = C44 q². With ρ = (8/a³)m and q = 4θ/a this means mω² = 2aC44 θ², which reproduces the last line of (7).

8. Numerical illustration: how relaxation enters C44 of diamond

The compiled elastic constants at 300 K (Ioffe Institute) are C11 = 1079 GPa, C12 = 124 GPa and C44 = 578 GPa. The compiled TO frequency is 1332 cm⁻¹ (arXiv:cond-mat/0412643, temperature not stated), used here as the zone-centre value. The mass is m = 12.011 amu. We assume a lattice constant a = 3.6 Å and ψ > 0, the sign given by a spring along the bond.

The four data fix the four constants in sequence:

φ = mω₀²/8 = 157 N/m
η = (aC11 − φ)/8 = 28.9 N/m
ψ = √(φ(φ + 4η − aC44)) = 101 N/m
ζ = (aC12 + φ + 4η − 2ψ)/8 = 14.5 N/m

The two parts of C44 in this model are

[yy,zz] = (φ + 4η)/a = 757 GPa,
(yz,yz) = −ψ²/(φa) = −179 GPa.

Their sum is 578 GPa, the value used in the fit. With the sublattices held at their uniformly strained positions, the model's C44 would be 757 GPa. Relaxation lowers it by 23.7 percent.